# DFT+U corrections for an equally filled shell, with copper oxidation: a numerical check

```python
"""
DFT+U corrections of a shell whose M spin-orbitals all have occupation n.
Result under test (density matrix = n times the identity):
    fully localised limit (FLL):  E = U*M*n*(1-n)/2
    around mean field (AMF):      E = 0
A correction is the Hartree-Fock interaction of the shell minus its double
counting. U is the effective interaction; with Hund exchange J it is U - J.
Energies are in eV. The example is a copper d shell with rough inputs.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from sympy import N as numeric
from sympy.physics.wigner import gaunt

rng = np.random.default_rng(7)


def equal_filling_formula(U, M, n):
    return U * M * n * (1 - n) / 2


# ---------- explicit determinants: sum over all configurations ----------
def determinant_pair_energy(C, M, U):
    """<U/2 N(N-1)> for the first M rows (the shell) of orbital matrix C."""
    n_orb, n_el = C.shape
    energy = norm = 0.0
    for rows in combinations(range(n_orb), n_el):
        weight = np.linalg.det(C[list(rows), :]) ** 2
        k = sum(r < M for r in rows)
        energy += weight * U * k * (k - 1) / 2
        norm += weight
    assert abs(norm - 1) < 1e-10
    return energy


def block_corrections(C, M, U):
    """FLL and AMF corrections of one spin block, and its density matrix."""
    rho = C[:M] @ C[:M].T
    N = np.trace(rho)
    e_int = determinant_pair_energy(C, M, U)
    fll = e_int - U * N * (N - 1) / 2
    amf = e_int - U * N**2 * (1 - 1 / M) / 2
    return fll, amf, rho


U_full, J = 6.0, 1.0
U_eff = U_full - J

for M_test in (2, 3, 4):
    for n_test in (0.1, 0.5, 0.95):
        Q = np.linalg.qr(rng.normal(size=(M_test, M_test)))[0]
        C = np.vstack([np.sqrt(n_test) * Q,
                       np.sqrt(1 - n_test) * np.eye(M_test)])
        fll, amf, _ = block_corrections(C, M_test, U_eff)
        assert abs(fll - equal_filling_formula(U_eff, M_test, n_test)) < 1e-10
        assert abs(amf) < 1e-10

# general density matrix with off-diagonal elements
C = np.linalg.qr(rng.normal(size=(8, 4)))[0]
fll, amf, rho = block_corrections(C, 4, U_eff)
spread = rho - np.eye(4) * np.trace(rho) / 4
assert abs(fll - U_eff / 2 * np.trace(rho - rho @ rho)) < 1e-10
assert abs(amf + U_eff / 2 * np.trace(spread @ spread)) < 1e-10
assert amf < -1e-3

# equal diagonals alone are not enough
C = np.array([[1.0], [1.0]]) / np.sqrt(2)
fll_mixed, amf_mixed, rho_mixed = block_corrections(C, 2, U_eff)
naive_mixed = equal_filling_formula(U_eff, 2, rho_mixed[0, 0])
assert abs(fll_mixed) < 1e-10 and abs(amf_mixed + U_eff / 4) < 1e-10
assert abs(naive_mixed - fll_mixed) > 1.0

# ---------- full d-shell interaction from Slater integrals ----------
l, D = 2, 5
M = 2 * D
F4_over_F2 = 0.625
F2 = 14 * J / (1 + F4_over_F2)
F4 = F4_over_F2 * F2
direct, exchange = np.zeros((D, D)), np.zeros((D, D))
for k, F in ((0, U_full), (2, F2), (4, F4)):
    c = np.zeros((D, D))
    for a in range(D):
        for b in range(D):
            ma, mb = a - l, b - l
            if abs(ma - mb) <= k:
                g = float(numeric(gaunt(l, k, l, -ma, ma - mb, mb)))
                c[a, b] = (-1) ** ma * np.sqrt(4 * np.pi / (2 * k + 1)) * g
    direct += F * np.outer(np.diag(c), np.diag(c))
    exchange += F * c**2
assert np.allclose(direct.sum(axis=1), D * U_full, atol=1e-9)
assert np.allclose(exchange.sum(axis=1), U_full + 2 * l * J, atol=1e-9)


def full_corrections(up, dn):
    """FLL and AMF corrections with the orbital-dependent interaction."""
    tot = up + dn
    e_int = 0.5 * (tot @ direct @ tot - up @ exchange @ up
                   - dn @ exchange @ dn)
    Nu, Nd = up.sum(), dn.sum()
    N = Nu + Nd
    dc_fll = U_full * N * (N - 1) / 2 - J / 2 * (Nu * (Nu - 1) + Nd * (Nd - 1))
    dc_amf = (U_full * Nu * Nd
              + (Nu**2 + Nd**2) / 2 * (2 * l / D) * (U_full - J))
    return np.array([e_int - dc_fll, e_int - dc_amf])


for nu, nd in ((0.95, 0.95), (0.5, 0.5), (0.9, 0.4)):
    e = full_corrections(np.full(D, nu), np.full(D, nd))
    expected = (equal_filling_formula(U_eff, D, nu)
                + equal_filling_formula(U_eff, D, nd))
    assert abs(e[0] - expected) < 1e-9 and abs(e[1]) < 1e-9

# ---------- example: copper metal and Cu2O, rough occupations ----------
n_metal, n_oxide = 0.97, 0.95


def enumerate_shell(n):
    """Terms of the correction from all 2**M occupations of the shell."""
    pair = mean = square = 0.0
    for occ in product((0, 1), repeat=M):
        k = sum(occ)
        w = n**k * (1 - n) ** (M - k)
        pair += w * U_eff * k * (k - 1) / 2
        mean += w * k
        square += w * k * k
    dc_fll = U_eff * mean * (mean - 1) / 2
    dc_amf = U_eff * mean**2 * (1 - 1 / M) / 2
    return pair, dc_fll, dc_amf, square - mean**2


shell = {}
for name, n in (("metal", n_metal), ("oxide", n_oxide)):
    pair, dc_fll, dc_amf, variance = enumerate_shell(n)
    shell[name] = (pair, dc_fll, dc_amf, variance, pair - dc_fll, pair - dc_amf)
    assert abs(pair - dc_fll - equal_filling_formula(U_eff, M, n)) < 1e-9
    assert abs(pair - dc_fll - U_eff * variance / 2) < 1e-9
    assert abs(pair - dc_amf) < 1e-9

grid = np.linspace(0, 1, 101)
curve = np.array([full_corrections(np.full(D, x), np.full(D, x))[0]
                  for x in grid])
n_peak, e_peak = grid[curve.argmax()], curve.max()
assert abs(n_peak - 0.5) < 1e-9 and abs(e_peak - U_eff * M / 8) < 1e-9


def potentials(n):
    """Derivative of both corrections in each single occupation."""
    h, out = 1e-3, []
    for m in range(D):
        step = np.zeros(D)
        step[m] = h
        base = np.full(D, n)
        out.append((full_corrections(base + step, base)
                    - full_corrections(base - step, base)) / (2 * h))
    return np.array(out)


pot = {}
for name, n in (("metal", n_metal), ("oxide", n_oxide)):
    v = potentials(n)
    assert np.allclose(v[:, 0], U_eff * (0.5 - n), atol=1e-7)
    assert np.allclose(v[:, 1], 0, atol=1e-7)
    pot[name] = v[0]

shift_cu = shell["oxide"][4] - shell["metal"][4]
shift_fu = 2 * shift_cu
kJ_per_mol = constants.e * constants.N_A / 1000

# ---------- neglected effect 1: unequal filling in the oxide ----------
n_z2, n_other = 0.87, 0.97
occ = np.array([n_other, n_other, n_z2, n_other, n_other])
assert abs(occ.mean() - n_oxide) < 1e-12
iso_fll = U_eff * np.sum(occ * (1 - occ))
iso_amf = -U_eff * np.sum((occ - occ.mean()) ** 2)
full_fll, full_amf = full_corrections(occ, occ)
assert abs((iso_fll - iso_amf) - shell["oxide"][4]) < 1e-9
assert abs((full_fll - full_amf) - shell["oxide"][4]) < 1e-9

# ---------- neglected effect 2: self-consistent response ----------
hop = 1.0


def bond(gap, v=0.0):
    """Lowest level and d occupation of one d orbital and its partner."""
    e, c = np.linalg.eigh(np.array([[-gap + v, -hop], [-hop, 0.0]]))
    return e[0], c[0, 0] ** 2


def self_consistent(gap, U):
    n = bond(gap)[1]
    for _ in range(200):
        v = U * (0.5 - n)
        e, n_new = bond(gap, v)
        change, n = abs(n_new - n), n_new
        if change < 1e-13:
            break
    assert change < 1e-12
    return n, e - v * n + U * n * (1 - n) / 2


def band_energy(gap, n):
    return -gap * n - 2 * hop * np.sqrt(n * (1 - n))


relaxed = {}
for name, n in (("metal", n_metal), ("oxide", n_oxide)):
    gap = brentq(lambda g: bond(g)[1] - n, 0.0, 50.0, xtol=1e-13)
    n_sc, e_sc = self_consistent(gap, U_eff)
    best = minimize_scalar(
        lambda x: band_energy(gap, x) + U_eff * x * (1 - x) / 2,
        bounds=(0.5, 1 - 1e-9), method="bounded", options={"xatol": 1e-10})
    assert abs(best.fun - e_sc) < 1e-9 and abs(best.x - n_sc) < 1e-5
    h = 1e-3
    stiffness = 2 * h / (bond(gap + h)[1] - bond(gap - h)[1])
    assert abs(stiffness * 2 * (n * (1 - n)) ** 1.5 / hop - 1) < 1e-5
    # AMF energy cost of moving charge between two equally filled orbitals
    d = 1e-3
    cost = (band_energy(gap, n + d) + band_energy(gap, n - d)
            - 2 * band_energy(gap, n) - U_eff * d**2) / d**2
    # the quartic term of the band energy limits the agreement
    assert abs(cost / (stiffness - U_eff) - 1) < 2e-3 and cost > 0
    relaxed[name] = (gap, n_sc, M * (e_sc - bond(gap)[0]), stiffness)
    assert relaxed[name][2] < shell[name][4]
relaxed_shift = relaxed["oxide"][2] - relaxed["metal"][2]

# ---------- output ----------
print(f"Rough inputs: U = {U_full:.1f} eV, J = {J:.1f} eV")
print(f"Effective U - J = {U_eff:.1f} eV, spin-orbitals M = {M}")
print(f"Slater integrals F2, F4 = {F2:.3f}, {F4:.3f} eV")
for name, n in (("metal", n_metal), ("oxide", n_oxide)):
    p, df, da, var, ef, ea = shell[name]
    print(f"{name}: occupation n = {n:.2f}, electrons N = {M * n:.2f}")
    print(f"{name}: interaction energy = {p:.4f} eV")
    print(f"{name}: FLL double counting = {df:.4f} eV")
    print(f"{name}: AMF double counting = {da:.4f} eV")
    print(f"{name}: electron-number variance = {var:.4f}")
    print(f"{name}: FLL correction = {ef:.4f} eV per Cu")
    print(f"{name}: AMF correction = {abs(ea):.4f} eV per Cu")
    print(f"{name}: FLL potential = {pot[name][0]:.3f} eV")
    print(f"{name}: AMF potential = {abs(pot[name][1]):.3f} eV")
print(f"Largest FLL correction = {e_peak:.3f} eV at n = {n_peak:.2f}")
print(f"FLL shift, metal to oxide = {shift_cu:.4f} eV per Cu")
print(f"FLL shift per Cu2O = {shift_fu:.4f} eV")
print(f"FLL shift per Cu2O = {shift_fu * kJ_per_mol:.1f} kJ/mol")
print("Two mixed orbitals, diagonals 1/2, one electron:")
print(f"  equal-filling formula misapplied = {naive_mixed:.3f} eV")
print(f"  true FLL correction = {abs(fll_mixed):.3f} eV")
print(f"  true AMF correction = {amf_mixed:.3f} eV")
print(f"Unequal oxide filling: z2 {n_z2:.2f}, others {n_other:.2f}")
print(f"  isotropic FLL = {iso_fll:.4f} eV, AMF = {iso_amf:.4f} eV")
print(f"  full FLL = {full_fll:.4f} eV, AMF = {full_amf:.4f} eV")
print(f"Response model: hopping = {hop:.1f} eV")
for name in ("metal", "oxide"):
    gap, n_sc, e_rel, stiff = relaxed[name]
    print(f"  {name}: level separation = {gap:.3f} eV")
    print(f"  {name}: occupation with FLL = {n_sc:.4f}")
    print(f"  {name}: relaxed FLL energy change = {e_rel:.4f} eV per Cu")
    print(f"  {name}: stiffness K = {stiff:.1f} eV")
print(f"  relaxed FLL shift = {relaxed_shift:.4f} eV per Cu")
print(f"  relaxed FLL shift = {2 * relaxed_shift:.4f} eV per Cu2O")
print("finished without a failed check")
```

It prints:

```
Rough inputs: U = 6.0 eV, J = 1.0 eV
Effective U - J = 5.0 eV, spin-orbitals M = 10
Slater integrals F2, F4 = 8.615, 5.385 eV
metal: occupation n = 0.97, electrons N = 9.70
metal: interaction energy = 211.7025 eV
metal: FLL double counting = 210.9750 eV
metal: AMF double counting = 211.7025 eV
metal: electron-number variance = 0.2910
metal: FLL correction = 0.7275 eV per Cu
metal: AMF correction = 0.0000 eV per Cu
metal: FLL potential = -2.350 eV
metal: AMF potential = 0.000 eV
oxide: occupation n = 0.95, electrons N = 9.50
oxide: interaction energy = 203.0625 eV
oxide: FLL double counting = 201.8750 eV
oxide: AMF double counting = 203.0625 eV
oxide: electron-number variance = 0.4750
oxide: FLL correction = 1.1875 eV per Cu
oxide: AMF correction = 0.0000 eV per Cu
oxide: FLL potential = -2.250 eV
oxide: AMF potential = 0.000 eV
Largest FLL correction = 6.250 eV at n = 0.50
FLL shift, metal to oxide = 0.4600 eV per Cu
FLL shift per Cu2O = 0.9200 eV
FLL shift per Cu2O = 88.8 kJ/mol
Two mixed orbitals, diagonals 1/2, one electron:
  equal-filling formula misapplied = 1.250 eV
  true FLL correction = 0.000 eV
  true AMF correction = -1.250 eV
Unequal oxide filling: z2 0.87, others 0.97
  isotropic FLL = 1.1475 eV, AMF = -0.0400 eV
  full FLL = 1.1589 eV, AMF = -0.0286 eV
Response model: hopping = 1.0 eV
  metal: level separation = 5.510 eV
  metal: occupation with FLL = 0.9848
  metal: relaxed FLL energy change = 0.5235 eV per Cu
  metal: stiffness K = 100.7 eV
  oxide: level separation = 4.129 eV
  oxide: occupation with FLL = 0.9780
  oxide: relaxed FLL energy change = 0.8069 eV per Cu
  oxide: stiffness K = 48.3 eV
  relaxed FLL shift = 0.2834 eV per Cu
  relaxed FLL shift = 0.5668 eV per Cu2O
finished without a failed check
```
